# Decay and persistence of thickness variations in a growing silicide

## What dimensions and time symmetry fix

A metal film reacts with silicon, and a silicide layer of thickness \(h\) grows between them. Suppose that the layer starts slightly thicker in some places than in others, over lateral distances much longer than \(h\). Suppose also that each place grows at a speed set by its own present thickness, by the same law everywhere.

Such a law does not contain the clock time. If \(h(t)\) is a solution, so is \(h(t+\tau)\), and a place that is slightly thicker is a place that is slightly ahead in time. Its lead \(\tau\) never changes, so its excess thickness is

\[
\delta=h(t+\tau)-h(t)\simeq\tau\,\frac{dh}{dt}.
\]

A small thickness variation is therefore proportional to the growth speed. Dimensions give that speed in the two limits. If diffusion through the silicide controls growth, the one kinetic constant is \(K\), in nm²/s, and the one speed that can be built from \(K\) and \(h\) is a number times \(K/h\). If the interface reaction controls growth, the one constant is a speed \(r\), which cannot be combined with \(h\) into a dimensionless number, so the growth speed is a number times \(r\). Hence

\[
\delta\propto\frac1h\quad\text{(diffusion)},\qquad
\delta=\text{constant}\quad\text{(reaction)}.
\]

This argument leaves open how the limits join, how long a wave must be, and what happens when the kinetics are not the same everywhere. Two derivations answer the first two questions, and a later section takes up the third. The first derivation treats the layer as independent columns, the second solves for the diffusion field in a corrugated layer.

## Conventions

One species is mobile. It enters the silicide at the feed interface \(y=a(x)\) and forms new silicide at the growth interface \(y=b(x,t)\). Coordinates are fixed to the silicide lattice. No silicide is made at the feed interface, so \(a\) does not move in this frame, provided that the supplying material stays in contact and the silicide does not deform. The volume change of the reaction can break the second condition, because uneven growth can shift neighbouring columns vertically by different amounts. Such shifts change the shapes of the interfaces but not the local thickness, so they leave the long-wave thickness law intact. The local thickness is \(b-a\).

Transport is driven by a potential \(u\), which may be a scaled excess concentration or chemical potential. It equals 1 at the feed interface, where supply is taken as fast, and 0 where the growth reaction would be in equilibrium. The flux is proportional to \(-\nabla u\). Multiplied by the silicide volume formed per arriving atom, it becomes a speed, so with \(\partial_n\) the derivative along the normal pointing out of the silicide at \(b\), the growth interface advances at

\[
v_n=-K\,\partial_n u .
\]

The reaction is taken as linear in its departure from equilibrium, \(v_n=r\,u\). Equating the two speeds and defining the length \(L=K/r\) gives the condition at the growth interface,

\[
u+L\,\partial_n u=0. \tag{1}
\]

The field is quasi-steady: few mobile atoms are stored in the silicide compared with those used to build it. Until stated otherwise, \(K\) and \(r\) are laterally uniform and stay constant during growth, and neither metal nor silicon runs out.

## First derivation: independent columns

In a flat layer the flux is the same at every depth, so \(u\) falls linearly from 1 to a value \(u_b\) at the growth interface. Diffusion and reaction carry the same flux:

\[
\frac{dh}{dt}=K\,\frac{1-u_b}{h}=r\,u_b .
\]

Putting \(r=K/L\) gives \(L(1-u_b)=h\,u_b\), hence \(u_b=L/(h+L)\), and

\[
\frac{dh}{dt}=\frac{K}{h+L}. \tag{2}
\]

The resistances \(h/K\) and \(1/r\) act in series, and \(L\) is the thickness at which they are equal. For \(h\ll L\) the speed is \(r\); for \(h\gg L\) it is \(K/h\).

Now let every column of a slowly varying layer obey (2) with its own thickness. This neglects sideways diffusion. Multiplying by \(h+L\) and integrating from the starting thickness \(h_0\),

\[
(h+L)^2=(h_0+L)^2+2Kt. \tag{3}
\]

The added term \(2Kt\) is the same for all columns. For two columns of thickness \(h_1\) and \(h_2\), the difference

\[
(h_1+L)^2-(h_2+L)^2=(h_1-h_2)(h_1+h_2+2L)
\]

is therefore conserved. Let the columns be a crest and a trough, with half-difference \(\delta=(h_1-h_2)/2\) and mean \(m=(h_1+h_2)/2\). The right side is \(4\delta(m+L)\), so

\[
\delta\,(m+L)=\delta_0\,(m_0+L). \tag{4}
\]

No expansion in \(\delta\) has been made: within the column model, (4) holds at any amplitude. For a small sinusoidal variation, \(m\) differs from the lateral average thickness \(h\) only at second order in \(\delta\), and

\[
\delta=\delta_0\,\frac{h_0+L}{h+L}. \tag{5}
\]

The two limits follow:

\[
L\ll h_0:\quad \delta\simeq\delta_0\frac{h_0}{h};\qquad
L\gg h:\quad \delta\simeq\delta_0 .
\]

Persistence is a limit, because the fraction lost is

\[
1-\frac{\delta}{\delta_0}=\frac{h-h_0}{h+L},
\]

which is small while the added thickness is much less than \(h+L\). A layer that keeps growing eventually reaches \(h\sim L\) and begins to smooth. The relative variation \(\delta/h\) falls in both limits, as \(1/h^2\) under diffusion control and as \(1/h\) under reaction control. A reaction-controlled layer thus becomes relatively more uniform although its absolute variation stays the same.

## Second derivation: the field in a corrugated layer

Now sideways diffusion is kept and the amplitudes are taken as small. Let

\[
a=\alpha\cos qx,\qquad b=h+\beta\cos qx,\qquad \delta=\beta-\alpha .
\]

The quasi-steady potential obeys \(\nabla^2u=0\). For flat interfaces \(u=1-Gy\), and condition (1) at \(y=h\) reads \(1-Gh-LG=0\), so \(G=1/(h+L)\). To first order in the amplitudes,

\[
u=1-Gy+(A\cosh qy+B\sinh qy)\cos qx ,
\]

where the added term satisfies Laplace's equation.

At the feed interface \(u=1\). Evaluating at \(y=\alpha\cos qx\) and keeping first-order terms gives \(-G\alpha+A=0\), so \(A=G\alpha\).

At the growth interface write \(C=\cosh qh\) and \(S=\sinh qh\). Then

\[
u=1-Gh+(-G\beta+AC+BS)\cos qx,
\]
\[
\partial_nu=-G+q(AS+BC)\cos qx .
\]

The tilt of the normal does not appear, since it multiplies the interface slope by \(\partial_xu\), both of first order, or enters as the square of the slope. The first-order part of (1) is

\[
-G\beta+AC+BS+Lq(AS+BC)=0 ,
\]

and solving for \(B\) with \(A=G\alpha\),

\[
B=G\,\frac{\beta-\alpha(C+LqS)}{S+LqC}.
\]

The combination needed for the speed is

\[
AS+BC=G\,\frac{\alpha S(S+LqC)+\beta C-\alpha C(C+LqS)}{S+LqC}.
\]

The terms in \(\alpha LqSC\) cancel, and \(S^2-C^2=-1\), leaving \(G(\beta C-\alpha)/(S+LqC)\). The vertical and normal speeds agree to first order, so \(d\beta/dt=-Kq(AS+BC)\). Dividing by \(dh/dt=KG\) removes the time:

\[
\frac{d\beta}{dh}=-\,\frac{q\,(\beta\cosh qh-\alpha)}{\sinh qh+Lq\cosh qh}. \tag{6}
\]

For \(qh\ll1\), \(\cosh qh\to1\) and \(\sinh qh\to qh\). The denominator becomes \(q(h+L)\), whether \(qL\) is small or large. Since \(\alpha\) is constant, \(d\beta=d\delta\), and

\[
\frac{d\delta}{dh}=-\frac{\delta}{h+L}
\quad\Longrightarrow\quad \delta\,(h+L)=\text{constant},
\]

which is (5) again. A long wave is one that is long compared with the thickness; it need not be long compared with \(L\).

**Finite wavelength.** For a flat feed interface, \(\alpha=0\), equation (6) can be integrated. With \(z=qh\) and \(\ell=qL\), the identity

\[
C=\frac{(C+\ell S)-\ell(S+\ell C)}{1-\ell^2}
\]

splits the integrand into the logarithmic derivative of \(S+\ell C\) and a constant, so that

\[
\beta\propto e^{\ell z/(1-\ell^2)}\,(\sinh z+\ell\cosh z)^{-1/(1-\ell^2)} \tag{7}
\]

for \(\ell\neq1\). At \(\ell=1\) the integrand is \((1+e^{-2z})/2\), and \(\beta\propto\exp(-z/2+e^{-2z}/4)\).

Under diffusion control, \(\ell=0\), the amplitude goes as \(1/\sinh qh\). Expanding for small \(qh\),

\[
\frac{\beta}{\beta_0}\simeq\frac{h_0}{h}\left[1-\frac{q^2(h^2-h_0^2)}{6}\right],
\]

so sideways diffusion speeds up the decay. Under reaction control the wavelength matters less. The fractional decay rate per unit growth, \(qC/(S+LqC)\), is below \(1/L\) for every \(q\), because \(S>0\). With a flat feed interface, persistence then holds at any wavelength in this linear model, as long as the added thickness is much less than \(L\) and interface energy is negligible. The linear model itself needs \(q^2\beta\,(h-h_0)<1\). Beyond that, a front moving at constant normal speed forms cusps in its troughs and the amplitude falls. For 80 nm of growth from an amplitude of 2 nm, the amplitude is kept in full at a wavelength of 100 nm, but only 0.69 of it is left at 50 nm.

**Rough feed interface.** Put \(\beta=\delta+\alpha\) in (6). The numerator becomes \(q[\delta C+\alpha(C-1)]\), with \(C-1\simeq q^2h^2/2\). Keeping the leading term in each of \(\delta\) and \(\alpha\),

\[
\frac{d}{dh}\bigl[\delta(h+L)\bigr]=-\frac{\alpha q^2h^2}{2},
\]
\[
\delta(h+L)=\delta_0(h_0+L)-\frac{\alpha q^2(h^3-h_0^3)}{6}. \tag{8}
\]

As \(\delta\) decays, \(\beta\) approaches \(\alpha\): long-wave diffusion control makes the growth interface follow the feed interface. It evens out the thickness, and it flattens the growth interface only if the feed interface is flat and stays flat. The last term of (8) is a small departure from this conformal shape.

## What each derivation assumes

Both derivations need quasi-steady transport, a linear reaction, fast supply at the feed side and uniform kinetics. They differ in what they give up. The column derivation discards sideways flux and keeps the full amplitude. The field derivation keeps sideways flux and discards terms of second order in the amplitude. Each supplies what the other lacks: (4) shows that the law does not rest on small amplitude when slopes are gentle, and (6) shows that columns are independent when \(qh\ll1\), with \(\alpha q^2h^2\) small compared with \(\delta\).

Equation (6), with and without the interface-energy factor given below, was tested against a numerical solution of Laplace's equation in the corrugated layer, with \(qh=0.3\), 1 and 3, \(L/h=0\), 0.5 and 10, and amplitudes below a thousandth of \(h\). The largest relative deviation was \(7\times10^{-7}\).

## Two layers grown from 20 to 100 nm

Both layers start with \(h_0=20\) nm, \(\delta_0=2\) nm, a wavelength of 2000 nm and a flat feed interface. At the end \(qh=0.314\).

The first layer has rough parameters in the regime of Ni₂Si near 300 °C: \(K=3\) nm²/s and \(L=2\) nm. From (3) and (5),

\[
t=\frac{102^2-22^2}{2\times3}\ \text{s}=1653\ \text{s},\qquad
\delta=2\times\frac{22}{102}\ \text{nm}=0.431\ \text{nm}.
\]

The second has rough parameters in the regime of CrSi₂ near 450 °C: \(r=0.05\) nm/s and an assumed \(L=2000\) nm, so \(K=100\) nm²/s. Then

\[
t=\frac{2100^2-2020^2}{2\times100}\ \text{s}=1648\ \text{s},\qquad
\delta=2\times\frac{2020}{2100}\ \text{nm}=1.924\ \text{nm}.
\]

The times are nearly equal because of the chosen parameters. The diffusion-controlled layer has lost 78% of its variation and the reaction-controlled layer 4%. At \(h=40\) nm the amplitudes are 1.05 and 1.98 nm, so much of the smoothing comes early, while the first layer doubles its thickness.

A simulation that moves the growth interface with the full two-dimensional field gives final amplitudes of 0.425 and 1.924 nm. The first lies 1.5% below the column value, and (7) gives the same 0.425 nm, so the difference is the effect of sideways diffusion. In further runs at a wavelength of 20,000 nm, the exponent \(\ln(\delta/\delta_0)/\ln(h/h_0)\) is \(-1.0001\) for \(L=0\) and \(-0.0005\) for \(L=100{,}000\) nm. The second is the remaining loss at finite \(L\): \(\ln(100020/100100)/\ln5=-0.0005\).

## Kinetics that vary from place to place

The results so far concern variations inherited from the start. To see what uneven kinetics do, write (2) as \(dt=(h/K+1/r)\,dh\) and integrate:

\[
\frac{h^2-h_0^2}{2K}+\frac{h-h_0}{r}=t .
\]

Change \(K\) to \(K(1+\varepsilon)\), \(r\) to \(r(1+\eta)\) and \(h_0\) to \(h_0+\delta_0\), all at the same \(t\). To first order the changes must cancel:

\[
\frac{h\delta-h_0\delta_0}{K}-\varepsilon\frac{h^2-h_0^2}{2K}
+\frac{\delta-\delta_0}{r}-\eta\frac{h-h_0}{r}=0 .
\]

Multiplying by \(K\) and using \(K/r=L\),

\[
\delta(h+L)=\delta_0(h_0+L)+\frac{\varepsilon(h^2-h_0^2)}{2}+\eta L(h-h_0). \tag{9}
\]

Under diffusion control the new variation tends to \(\varepsilon h/2\), and under reaction control it is \(\eta(h-h_0)\). Both grow with the layer. The inherited part still follows (5), but the total need not.

In the example, with sideways diffusion neglected, a lateral variation of \(K\) with an amplitude of 5% adds

\[
\frac{0.05\times(100^2-20^2)}{2\times102}\ \text{nm}=2.35\ \text{nm}
\]

to the Ni₂Si-like layer, more than five times what remains of the initial variation. A 5% variation of \(r\) adds \(0.05\times2000\times80/2100=3.81\) nm to the CrSi₂-like layer. The new amplitude equals the inherited one when \(K\) varies by 0.92% in the first case, or \(r\) by 2.53% in the second. To see the \(1/h\) decay to the end of this growth, \(K\) must be uniform to much better than 1% over the wavelength concerned.

Temperature is one source of uneven kinetics. For an activation energy \(E\), the fractional change per kelvin is \(E/(k_BT^2)\), with \(k_B\) Boltzmann's constant. With rough values of 1.5 eV at 573 K for \(K\) in the first layer and 1.7 eV at 723 K for \(r\) in the second, this is 5.3% and 3.8%. A temperature variation with an amplitude of 1 K, or 2 K between the coolest and hottest places on a wafer, therefore has an effect comparable with that of the 5% variations above, though on the scale of the wafer and not over 2 µm.

## Smaller effects

**Interface energy.** A crest of the growth interface has curvature \(q^2\beta\cos qx\), which raises the equilibrium potential there. The right side of (1) becomes \(g\) times the curvature, where \(g\) is a capillary length. In the first-order condition \(G\beta\) is replaced by \((G+gq^2)\beta\), so the term \(\beta\cosh qh\) in (6) is multiplied by \(1+gq^2(h+L)\). Take \(u\) as a chemical potential whose full drop is \(k_BT\), and a rough interface energy of 1 J/m². Multiplying this energy by the silicide volume per nickel atom and dividing by \(k_BT\) gives \(g\simeq2\) nm. The final decay rate of the Ni₂Si-like layer rises by about 0.2%. A larger drop in potential would reduce \(g\) in proportion.

Under reaction control, interface energy adds about \(gq^2\) to the fractional decay rate per unit growth, and this limits persistence at short wavelengths. For the CrSi₂-like layer with a flat feed interface and \(g=1.8\) nm, the fraction of a small variation left at \(h=100\) nm is 0.96 at a wavelength of 2000 nm, 0.83 at 200 nm and only 0.09 at 50 nm. This \(g\) again assumes a drop of only \(k_BT\). Silicide formation supplies several \(k_BT\) per mobile atom, and with an assumed drop of 0.4 eV at 723 K, \(g=0.28\) nm and the fractions are 0.96, 0.94 and 0.67. At such a drop the linear rate law is itself doubtful, and a rate that saturates responds less to curvature.

**Stored atoms.** Let \(s\) be the difference in mobile-atom concentration across the layer, divided by the concentration of arriving atoms needed to form silicide. With diffusivity \(D\), \(K=sD\). For \(L=0\) and growth from zero thickness, put \(z=y/(2\sqrt{Dt})\) and \(h=2\lambda\sqrt{Dt}\). The diffusion equation becomes \(u''=-2zu'\), and the interface speed requires \(su'(\lambda)=-2\lambda\). Hence \(u'=-(2\lambda/s)e^{\lambda^2-z^2}\). The total drop in \(u\) is 1, so

\[
1=\frac{2\lambda}{s}\int_0^\lambda e^{\lambda^2-z^2}dz
\simeq\frac{2\lambda^2}{s}\left(1+\frac{2\lambda^2}{3}\right).
\]

Since \(h^2=4\lambda^2Dt\), the effective growth constant is \(K\) times \(2\lambda^2/s\simeq1-s/3\), using \(\lambda^2\simeq s/2\) in the correction. For an assumed \(s=0.01\) the factor is 0.9967. For \(L=0\), a uniform change of \(K\) alters the growth time and leaves the column result for \(\delta(h)\) unchanged. The response of a corrugated layer with storage is not computed here; a correction of order \(s\) is a conjecture.

**Feed roughness.** If the feed interface of the Ni₂Si-like layer has an amplitude of 5 nm and the thickness is initially uniform, (8) predicts \(-0.080\) nm at the end, and the simulation gives \(-0.079\) nm. The minus sign means that the silicide is thinner where both interfaces bulge toward the growth side.

## The real silicides

Ni₂Si grows mainly by motion of nickel, and its growth is roughly parabolic. The growth interface is then the one with silicon. A silicon atom occupies about 0.020 nm³ and the Ni₂Si unit formed from it about 0.033 nm³. If the columns take up this difference by shifting vertically, the feed interface of the example does not stay flat: at the end its amplitude is about 0.6 nm and that of the silicon interface about 1.0 nm, while the thickness amplitude, with sideways diffusion included, is about 0.42 nm. In CrSi₂ silicon is the main moving species, and nearly linear growth is known. The feed and growth interfaces then change places, and the equations stay the same. The value \(L=2000\) nm is an assumption, and the result depends on it: with \(L=200\) nm the final amplitude would be \(2\times220/300=1.47\) nm instead of 1.92 nm. The value \(L=2\) nm for the Ni₂Si-like layer is assumed too: with \(L=20\) nm its final amplitude would be \(2\times40/120=0.67\) nm instead of 0.43 nm.

Uniform and constant kinetics are a strong assumption for a real film. Polycrystalline silicides can carry much of their flux along grain boundaries, so a grain structure that varies over the wavelength makes \(K\) vary too; if that variation stays fixed during growth, (9) converts it into thickness. Grains that coarsen as the layer thickens can also make the effective \(K\) fall with \(h\). If \(K\propto h^{-p}\) with \(h\) the local thickness of each place, the diffusion-controlled speed goes as \(h^{-(1+p)}\), and by the opening argument \(\delta\) follows the same power instead of \(1/h\). If coarsening instead follows time or the mean thickness, \(K\) is the same everywhere at each moment, \(h_1^2-h_2^2\) is still conserved for \(L=0\), and \(\delta\propto1/h\) remains. Supply is also finite. With rough volumes of 0.0109 nm³ per nickel atom and 0.0328 nm³ per Ni₂Si unit, the growth consumes \(80\times2\times0.0109/0.0328\simeq53\) nm of nickel. Where the metal runs out, (2) ceases to apply. The local metal supply then limits the thickness of Ni₂Si, and further heating can turn it into NiSi.

## Calculated quantities

```
INPUTS (rough or assumed)
thickness from 20 to 100 nm, initial amplitude 2.0 nm
wavelength 2000 nm, q = 0.003142 1/nm, final qh = 0.314
Ni2Si-like: K = 3.0 nm^2/s, L = 2.0 nm, T = 573.15 K, E = 1.5 eV
CrSi2-like: r = 0.05 nm/s, L = 2000 nm, K = 100 nm^2/s, T = 723.15 K, E = 1.7 eV
GROWTH
growth time, Ni2Si-like: 1653 s
growth time, CrSi2-like: 1648 s
h (nm) | long-wave amplitude (nm): Ni2Si-like, CrSi2-like
  20 | 2.000  2.000
  40 | 1.048  1.980
  60 | 0.710  1.961
  80 | 0.537  1.942
 100 | 0.431  1.924
FULL MOVING-BOUNDARY SIMULATION AT THE FINAL TIME
Ni2Si-like: crest-trough mean 100.018 nm, amplitude 0.4250 nm
  at that mean: long-wave law 0.4313 nm, finite-wave law 0.4250 nm
CrSi2-like: crest-trough mean 100.000 nm, amplitude 1.9238 nm
  at that mean: long-wave law 1.9238 nm, finite-wave law 1.9238 nm
power of h, L = 0, wavelength 20000 nm: -1.0001
power of h, L = 100000 nm, wavelength 20000 nm: -0.0005
NEGLECTED EFFECTS
feed roughness 5 nm, Ni2Si-like: simulated amplitude -0.0791 nm, formula -0.0800 nm
interface energy 1.0 J/m^2, capillary length (kT scale) 2.07 nm
capillary increase of final decay rate, Ni2Si-like: 0.21 %
storage, s = 0.01 (assumed), L = 0: K multiplied by 0.99668
volumes: Ni 0.0109 nm^3, Ni2Si unit 0.0328 nm^3
nickel consumed from 20 to 100 nm: 53.2 nm
new amplitude from 5 % variation of K, Ni2Si-like: 2.35 nm
new amplitude from 5 % variation of r, CrSi2-like: 3.81 nm
K change per kelvin, Ni2Si-like: 5.30 %
r change per kelvin, CrSi2-like: 3.77 %
K variation matching inherited amplitude, Ni2Si-like: 0.92 %
r variation matching inherited amplitude, CrSi2-like: 2.53 %
LARGEST TEST DEVIATIONS
linear response (relative): 7.4e-07
two-column product (relative): 2.0e-10
nonuniform kinetics: 2.0e-08 nm
```
